# Piezoelectric potential of a spherical zinc-blende dot: comments in the margin

**Beside "a misfitting sphere in a piezoelectric matrix"**

The premises are these. An InAs sphere of radius $R$ sits coherently in an infinite GaAs matrix. The origin is at its centre and the axes $x,y,z$ lie along the cubic axes. Dot and matrix share one set of isotropic Lamé constants $\lambda,\mu$, and elasticity is linear. The unstrained dot lattice is larger than the matrix lattice by the relative misfit $f$. The displacement $\mathbf u$ is measured from the unstrained matrix lattice in both regions, and the tensor strain is $\varepsilon_{ij}=\tfrac12(\partial_iu_j+\partial_ju_i)$.

Piezoelectricity is linear, and the electric field does not act back on the strain. There is no free charge. The relative static permittivities are $\kappa_d$ in the dot and $\kappa_m$ in the matrix, $\epsilon_0$ is the vacuum permittivity, and units are SI. In these axes the zinc-blende polarization is

$$P_x=2e_{14}\varepsilon_{yz},\qquad P_y=2e_{14}\varepsilon_{zx},\qquad P_z=2e_{14}\varepsilon_{xy}. \tag{1}$$

The factor 2 belongs to the tensor shear strain; with the engineering shear $2\varepsilon_{yz}$ it is absorbed. A quarter turn of the axes about $z$ reverses the sign of $e_{14}$, so a sign of $e_{14}$ has a meaning when the axes are fixed.

**Beside "the displacement is a gradient"**

Let $\Theta$ be 1 in the dot and 0 outside. Stress arises from the strain in excess of the misfit, $\varepsilon_{ij}-f\Theta\delta_{ij}$:

$$\sigma_{ij}=\lambda\,\delta_{ij}\nabla\!\cdot\!\mathbf u+2\mu\,\varepsilon_{ij}-(3\lambda+2\mu)f\,\Theta\,\delta_{ij}.$$

Try $\mathbf u=\nabla\chi$. Then $\nabla\cdot\mathbf u=\nabla^2\chi$ and $\partial_j\varepsilon_{ij}=\partial_i\nabla^2\chi$, so the equilibrium condition $\partial_j\sigma_{ij}=0$ becomes

$$\nabla\left[(\lambda+2\mu)\nabla^2\chi-(3\lambda+2\mu)f\,\Theta\right]=0 .$$

The bracket is constant, and it vanishes far away, where there is no strain. With Poisson's ratio $\nu$ and $\lambda=2\mu\nu/(1-2\nu)$,

$$\nabla^2\chi=K\,\Theta,\qquad K=f\,\frac{3\lambda+2\mu}{\lambda+2\mu}=f\,\frac{1+\nu}{1-\nu}. \tag{2}$$

The source in (2) is bounded, so $\nabla\chi$ is continuous and the interface stays closed. The equilibrium condition was imposed across the interface as well, so the traction is continuous. A decaying solution of the elastic problem is unique for a positive elastic energy, so the trial form has given the solution. Nothing so far has used the spherical shape.

**Beside "there is no shear in the sphere"**

For the sphere, Gauss's theorem applied to (2) gives $\chi'(r)=Kr/3$ inside and $\chi'(r)=KR^3/(3r^2)$ outside. Set $C=KR^3/3$. Then

$$\mathbf u=\frac{C}{R^3}\,\mathbf r\quad(r<R),\qquad \mathbf u=\frac{C}{r^3}\,\mathbf r\quad(r>R).$$

Differentiation gives

$$\varepsilon_{ij}=\frac K3\,\delta_{ij}\quad(r<R),\qquad \varepsilon_{ij}=C\left(\frac{\delta_{ij}}{r^3}-\frac{3x_ix_j}{r^5}\right)\quad(r>R). \tag{3}$$

Subtracting the misfit $f\delta_{ij}$ inside changes diagonal elements alone. The shear strain in the dot is therefore zero, and by (1) so is its polarization, whatever piezoelectric coefficient the dot has. From here on, $e_{14}$ is the coefficient of the matrix. The trace of the exterior strain is $3C/r^3-3C/r^3=0$: the matrix is sheared without a change of volume.

**Beside "the bound charge has $l=3$"**

Insert the exterior shear into (1) and abbreviate $g=6e_{14}C=2e_{14}KR^3$:

$$\mathbf P=-\frac{g}{r^5}\,(yz,\;zx,\;xy)\quad(r>R),\qquad \mathbf P=0\quad(r<R).$$

In $\partial_xP_x$ the factor $yz$ is constant, and $\partial_xr^{-5}=-5x/r^7$. The other two terms are equal to the first, so

$$\rho_b=-\nabla\cdot\mathbf P=-15\,g\,\frac{xyz}{r^7}\quad(r>R). \tag{4}$$

This is one part of the charge. The polarization jumps at the interface, and with the outward normal $\hat{\mathbf r}$ the jump carries the surface density

$$\sigma_b=-\left(\mathbf P_{\rm out}-\mathbf P_{\rm in}\right)\cdot\hat{\mathbf r}=\frac{3g}{R^3}\,Y,\qquad Y=\frac{xyz}{r^3}. \tag{5}$$

The polynomial $xyz$ is homogeneous of degree 3 and satisfies $\nabla^2(xyz)=0$. Hence $Y$ is a pure $l=3$ angular function, and both parts of the charge are proportional to it. They have opposite signs in each octant.

**Beside "the potential outside has two terms"**

The Laplacian is needed for $r^sY=r^n\,xyz$ with $n=s-3$. Since $\nabla^2r^n=n(n+1)r^{n-2}$ and, by Euler's theorem, $\mathbf r\cdot\nabla(xyz)=3xyz$,

$$\nabla^2(r^n\,xyz)=\left[n(n+1)+6n\right]r^{n-2}\,xyz ,$$

which is the same as

$$\nabla^2(r^sY)=\left[s(s+1)-12\right]r^{s-2}\,Y. \tag{6}$$

With $\mathbf D=-\kappa\epsilon_0\nabla\phi+\mathbf P$ and $\nabla\cdot\mathbf D=0$, the exterior equation is

$$\kappa_m\epsilon_0\nabla^2\phi=\nabla\cdot\mathbf P=15\,g\,r^{-4}\,Y .$$

The right side calls for $s=-2$, for which the bracket in (6) is $-10$. A particular solution is therefore $A\,r^{-2}Y$ with

$$A=-\frac{3g}{2\kappa_m\epsilon_0}=-\frac{3e_{14}KR^3}{\kappa_m\epsilon_0}. \tag{7}$$

The bracket vanishes for $s=3$ and $s=-4$. The first solution is regular at the centre, and the second decays at infinity. The form to be matched is

$$\phi=F\,xyz\quad(r<R),\qquad \phi=A\,\frac{xyz}{r^5}+B\,\frac{xyz}{r^7}\quad(r>R). \tag{8}$$

**Beside "match at the interface"**

Continuity of $\phi$ at $r=R$ gives

$$FR^5=A+\frac{B}{R^2}. \tag{9}$$

The normal component of $\mathbf D$ is continuous too, because there is no free charge. Inside, $D_r=-3\kappa_d\epsilon_0FR^2\,Y$. Outside, the polarization contributes $P_r=-3gY/R^3$, which by (7) equals $2\kappa_m\epsilon_0AY/R^3$. Multiplying the condition by $R^3/(\epsilon_0Y)$ gives

$$-3\kappa_dFR^5=\kappa_m\left(2A+\frac{4B}{R^2}\right)+2\kappa_mA=4\kappa_m\left(A+\frac{B}{R^2}\right).$$

The last bracket is $FR^5$ by (9). Therefore

$$(3\kappa_d+4\kappa_m)\,F=0 .$$

Both permittivities are positive, so $F=0$ and $B=-AR^2$. The potential is

$$\boxed{\;\phi=0\quad(r<R),\qquad \phi=A\,xyz\left(\frac1{r^5}-\frac{R^2}{r^7}\right)\quad(r>R)\;} \tag{10}$$

It satisfies the field equation in both regions, both interface conditions and the condition at infinity, and the electrostatic problem has one such solution. The symmetry admits a term $xyz$ inside, but its coefficient is zero. The permittivity of the dot has dropped out, since there is no field in the dot for it to screen.

**Beside "why should the inside be empty?"**

Take $\kappa_d=\kappa_m$ for this comment, so that the bound charges act in a uniform medium. For a charge density $\rho(r)Y$ with $l=3$, the multipole expansion of the Coulomb potential gives, at a point inside all the charge,

$$\phi=\frac{r^3\,Y}{7\kappa_m\epsilon_0}\int\rho(t)\,t^{-2}\,dt .$$

The volume charge (4) contributes $-15g\int_R^\infty t^{-6}dt=-3g/R^5$ to the integral. The interface charge (5) contributes $(3g/R^3)R^{-2}=+3g/R^5$. The sum is zero. If the interface charge were forgotten, the false interior potential $-3g\,xyz/(7\kappa_m\epsilon_0R^5)$ would remain.

A second argument shows where the cancellation comes from. With $e_{14}$ also taken as uniform, (1) and $\varepsilon_{ij}=\partial_i\partial_j\chi$ give

$$\kappa_m\epsilon_0\nabla^2\phi=6e_{14}\,\partial_x\partial_y\partial_z\chi . \tag{11}$$

Let $\psi$ be a radial function with $\nabla^2\psi=\chi$ that is regular at the centre. Then $\phi=(6e_{14}/\kappa_m\epsilon_0)\,\partial_x\partial_y\partial_z\psi$ solves (11). Outside, $\chi=-C/r$, so $\psi$ is a combination of $r$, $1/r$ and a constant, and this $\phi$ decays as required. Inside, $\chi$ is a constant plus a multiple of $r^2$, so $\psi$ is a combination of $1$, $r^2$ and $r^4$. No term of $r^4=(x^2+y^2+z^2)^2$ contains all three coordinates, so the derivative $\partial_x\partial_y\partial_z$ removes all of it.

**Beside "where is the potential largest?"**

The radial factor in (10) is $r^{-2}-R^2r^{-4}$. Its derivative vanishes at $r=\sqrt2\,R$, where the factor is $1/(4R^2)$. By the inequality of arithmetic and geometric means, $x^2y^2z^2\le(r^2/3)^3$, so $|Y|\le1/(3\sqrt3)$, with equality along the $\langle111\rangle$ directions. The extreme values are thus

$$\phi=\pm\frac{|A|}{12\sqrt3\,R^2}=\pm\frac{|e_{14}K|\,R}{4\sqrt3\,\kappa_m\epsilon_0}. \tag{12}$$

There are eight extrema, one in each octant, and neighbouring octants have opposite signs. At fixed misfit their height grows in proportion to $R$.

The field just outside the interface is radial, because $\phi$ vanishes all over the interface. Along $[111]$ it is

$$E_r=-\frac{2A}{R^3}\,\frac1{3\sqrt3}=\frac{2e_{14}K}{\sqrt3\,\kappa_m\epsilon_0}, \tag{13}$$

which does not depend on $R$.

**Beside "s does not shift in first order and p does not split"**

Consider a conduction electron in a one-band envelope equation without spin, with an isotropic mass and a spherical confinement. Its charge is $-q$ with $q>0$, and the perturbation is $V=-q\phi$. Under inversion $V$ is odd. The density of an s level is even, so $\langle s|V|s\rangle=0$. For a p level the full matrix $\langle p_i|V|p_j\rangle$ must be examined, because the level is threefold degenerate. Each product $p_ip_j$ is even, so all nine elements vanish. There is no first-order shift and no first-order splitting.

By (10), the part of an envelope that lies outside the dot is the part that contributes to any matrix element of $V$. An envelope confined by a hard wall at $r=R$ is untouched in every order.

If the envelope reaches outside, $V|s\rangle$ is a nonzero function orthogonal to the s level. When s is the ground level, each term of the second-order sum has a negative denominator, so the level moves down in second order.

The p triplet may shift in higher orders but stays together. Half turns about the cubic axes and the cyclic exchange $x\to y\to z\to x$ leave $xyz$, and hence the Hamiltonian, unchanged. The effective $3\times3$ matrix $M$ of the triplet has the same symmetry. A half turn about $z$ reverses $p_x$ and $p_y$ but not $p_z$, so $M_{xz}=M_{yz}=0$. A half turn about $x$ gives $M_{xy}=0$. The cyclic exchange makes the three diagonal elements equal. Thus $M$ is a multiple of the unit matrix.

**Beside "but $[110]$ and $[1\bar10]$ can differ"**

For another shape, keep $\kappa$ and $e_{14}$ uniform, so that (2) and (11) hold with the new $\Theta$. Let the shape and the confinement have a fourfold axis along $z$ and the mirrors $x\to-x$ and $y\to-y$. Then $\chi$ shares these symmetries, while $\partial_x\partial_y\partial_z$ changes sign under a quarter turn and under each of these mirrors. So does $\phi$.

Take a degenerate pair $p_x,p_y$ that transforms like $x$ and $y$. The densities $|p_x|^2$ and $|p_y|^2$ are even under $x\to-x$ and $\phi$ is odd, so the diagonal elements of $V$ vanish. The remaining element is $W=\langle p_x|V|p_y\rangle$.

Suppose first that $z\to-z$ is also a symmetry of the shape and the confinement. Then $\phi$ is odd in $z$, the product $p_xp_y$ is even in $z$, and $W=0$. The degeneracy survives in higher orders as well. A quarter turn followed by $z\to-z$ reverses $\phi$ twice and leaves the Hamiltonian unchanged. Up to a common sign it takes $p_x$ to $p_y$ and $p_y$ to $-p_x$. A real symmetric $2\times2$ matrix that commutes with this operation is a multiple of the unit matrix.

A pyramid on a square base lacks the mirror $z\to-z$, and the argument for $W=0$ fails. The shape has the group $C_{4v}$. The operations that also preserve $\phi$ are the half turn about $z$ and the two diagonal mirrors, which form $C_{2v}$. In first order the levels are

$$\frac{p_x\pm p_y}{\sqrt2}\quad\text{with shifts}\quad\pm W,$$

oriented along $[110]$ and $[1\bar10]$ and separated by $2|W|$.

A model case shows that $W$ need not vanish. Let $V=v\,xyz$, and let the normalized envelopes be proportional to $x$ and $y$ times $\exp\{-[x^2+y^2+(z-d)^2]/(2b^2)\}$. The Gaussian averages are $b^2/2$ from the in-plane factors and $d$ from the factor $z$, so

$$W=\tfrac12\,v\,d\,b^2 .$$

The splitting $|v\,d|\,b^2$ vanishes when the envelope is centred on the plane $z=0$, about which the potential is odd.

**Beside "how large is it for InAs in GaAs?"**

The permittivities are compiled values for 300 K (Rakita 2019): $\kappa_m$ = 12.87 for GaAs and $\kappa_d$ = 14.84 for InAs. The second enters the matching and drops out of the result. The other parameters are assumed: a misfit $f$ = 0.07, a Poisson ratio $\nu$ = 0.3, a piezoelectric coefficient $e_{14}$ = −0.15 C/m² in the chosen axes, and a radius $R$ = 5 nm. The results below belong to this isotropic model.

Equation (2) gives $K$ = 0.130. By (7), a negative $e_{14}$ makes $A$ positive, so $\phi$ is positive outside the dot along $[111]$. Equation (10) gives along this direction:

| $r/R$ | $\phi$ (V) |
|---|---|
| up to 1 | 0 |
| $\sqrt2$ | 0.123 |
| 2 | 0.0926 |
| 3 | 0.0488 |

The maximum lies at $r$ = 7.07 nm. There the electron's potential energy is lowered by 123 meV, and at the corresponding point along $[\bar1\bar1\bar1]$ it is raised by the same amount. The field just outside the interface along $[111]$ is $E_r$ = −0.198 V/nm; its sign means that it points towards the dot.

Leaving out the interface charge, with $\kappa_m$ used throughout, would put a false potential of 0.141 V on the interface along $[111]$. That is $8/7$ of the true maximum, at a place where the potential is zero.